# Why ordering alloys can make the Cahn–Hilliard equation ill-posed: verification in Python

```python
"""Result under test: in a bcc alloy with nearest-neighbour ordering bonds the
gradient coefficient kappa = 4 v d^2 is negative. The fourth-order continuum
equation then has growth rates rising without limit as k^4, while the lattice
equation has rate -M B^2 (f'' + 2 kappa B^2), B^2 = 2(1-cos kd)/d^2, bounded.
v: pair energy V_AB-(V_AA+V_BB)/2 (eV); d: (001) plane spacing (nm);
c: atomic fraction; M: mobility (nm^2/(eV s)); f'': curvature of the uniform
free energy per atom (eV); k: wavenumber (1/nm); kT: thermal energy (eV).
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from sympy.calculus.euler import euler_equations

rng = np.random.default_rng(7)
kB = const.k / const.e
a = 0.30
d = a / 2
v = -0.015
T, T_low = 900.0, 550.0
kT, kT_low = kB * T, kB * T_low
D_cm2 = 1e-17
D_tracer = D_cm2 * 1e14
n_layers = 20
period = n_layers * d

# Neighbour vectors in units of d, each with its pair energy.
first_shell = [np.array(r) for r in product((-1, 1), repeat=3)]
second_shell = [s * 2 * np.eye(3, dtype=int)[i] for i in range(3) for s in (-1, 1)]
bonds = [(r, v) for r in first_shell]


def free_energy(c, thermal, bond_list):
    """Mean-field free energy of a layer stack, one atom per layer, in eV."""
    total = thermal * np.sum(c * np.log(c) + (1 - c) * np.log(1 - c))
    for r, energy in bond_list:
        other = np.roll(c, -r[2])
        total = total + 0.5 * energy * np.sum(c * (1 - other) + other * (1 - c))
    return total


def measured_stiffness(m, thermal, bond_list, n=n_layers):
    """Free-energy curvature for a wave with m periods in n layers."""
    wave = 1e-3 * np.cos(2 * np.pi * m * np.arange(n) / n)
    uniform = np.full(n, 0.5)
    rise = free_energy(uniform + wave, thermal, bond_list) \
        - free_energy(uniform, thermal, bond_list)
    return 2 * rise / np.sum(wave**2)


def curvature(thermal):
    return 4 * thermal - 16 * v


def mobility(thermal):
    return D_tracer / (4 * thermal)


kappa = 4 * v * d**2
f2, M = curvature(kT), mobility(kT)


def B2(k):
    return 2 * (1 - np.cos(k * d)) / d**2


def lattice_rate(k, thermal=kT):
    return -mobility(thermal) * B2(k) * (curvature(thermal) + 2 * kappa * B2(k))


def continuum_rate(k):
    return -M * k**2 * (f2 + 2 * kappa * k**2)


# Stiffness of every wave from explicit bond sums against the gradient form.
for m in range(n_layers // 2 + 1):
    k = 2 * np.pi * m / period
    assert abs(measured_stiffness(m, kT, bonds) - f2 - 2 * kappa * B2(k)) < 1e-5

# Ordering temperature: zero of the measured zone-boundary stiffness.
kTc = brentq(lambda x: measured_stiffness(n_layers // 2, x, bonds), 0.02, 0.2)
assert abs(kTc / (4 * abs(v)) - 1) < 1e-5
Tc = kTc / kB


def second_difference(u):
    return np.roll(u, 1) + np.roll(u, -1) - 2 * u


def chemical_potential(c, thermal):
    slope = 8 * v * (1 - 2 * c) + thermal * np.log(c / (1 - c))
    return slope - 2 * kappa / d**2 * second_difference(c)


def energy_gradient(c, thermal):
    """Derivative of the explicit bond-sum free energy, by complex step."""
    step = 1e-30
    unit = np.eye(len(c))
    return np.array([free_energy(c + 1j * step * e, thermal, bonds).imag / step
                     for e in unit])


trial = rng.uniform(0.1, 0.9, n_layers)
assert np.allclose(energy_gradient(trial, kT), chemical_potential(trial, kT),
                   atol=1e-11)


def laplacian(n, h):
    eye = np.eye(n)
    return (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / h**2


# Lattice growth rates by diagonalization of the numerical Jacobian.
all_k = 2 * np.pi * np.arange(n_layers) / period
for thermal in (kT, kT_low):
    step = 1e-4
    uniform = np.full(n_layers, 0.5)
    hessian = np.array([(energy_gradient(uniform + step * e, thermal)
                         - energy_gradient(uniform - step * e, thermal)) / (2 * step)
                        for e in np.eye(n_layers)])
    jac = mobility(thermal) * laplacian(n_layers, d) @ hessian
    eig = np.linalg.eigvalsh((jac + jac.T) / 2)
    assert np.allclose(eig, np.sort(lattice_rate(all_k, thermal)), atol=1e-6)
scan = np.linspace(0, np.pi / d, 4001)
assert np.max(lattice_rate(scan)) <= 1e-14
low_rates = lattice_rate(scan, kT_low)
assert np.argmax(low_rates) == len(scan) - 1
max_low = 4 * mobility(kT_low) / d**2 * (8 * abs(kappa) / d**2 - curvature(kT_low))
assert abs(low_rates[-1] / max_low - 1) < 1e-9

# Continuum rate from the variational derivative, symbolically.
x, ks, ds = sp.symbols("x k d", positive=True)
fs, kap, Ms = sp.symbols("f2 kappa M", real=True)
u = sp.Function("u")
density = fs * u(x)**2 / 2 + kap * sp.diff(u(x), x)**2
variation = euler_equations(density, u(x), x)[0].lhs
potential = variation.subs(u(x), sp.cos(ks * x)).doit()
symbolic_rate = sp.simplify(Ms * sp.diff(potential, x, 2) / sp.cos(ks * x))
rate_function = sp.lambdify((ks, fs, kap, Ms), symbolic_rate)
for k in (2.0, 20.0, 80.0):
    assert np.isclose(float(rate_function(k, f2, kappa, M)), continuum_rate(k))

# Edge of the false growth band and the temperature at which it leaves k=pi/d.
k_edge = brentq(continuum_rate, 1.0, 100.0)
assert np.isclose(k_edge, np.sqrt(f2 / (2 * abs(kappa))))
kT_star = brentq(lambda q: curvature(q) + 2 * kappa * (np.pi / d)**2, 0.01, 2.0)
assert np.isclose(kT_star / kTc, (np.pi**2 - 2) / 2, rtol=1e-5)

# Next gradient term: coefficient from the series, minimum from a scan.
series = sp.series(2 * (1 - sp.cos(ks * ds)) / ds**2, ks, 0, 6).removeO()
assert sp.simplify(series - (ks**2 - ds**2 * ks**4 / 12)) == 0
series_function = sp.lambdify((ks, ds), series)
long_scan = np.linspace(0, 10 / d, 200001)
sixth_min = np.min(f2 + 2 * kappa * series_function(long_scan, d))
assert abs(sixth_min - (f2 - 6 * abs(kappa) / d**2)) < 1e-7 and sixth_min > 0

# Refined grids: largest eigenvalue and actual amplification of tiny noise.
grid_results = []
for refine in (1, 2, 4, 8):
    n, h = n_layers * refine, d / refine
    lap = laplacian(n, h)
    operator = M * (f2 * lap - 2 * kappa * lap @ lap)
    top = np.linalg.eigvalsh(operator)[-1]
    formula = 4 * M / h**2 * (8 * abs(kappa) / h**2 - f2)
    blow_time = None
    if refine == 1:
        assert formula < 0 and abs(top) < 1e-10
    else:
        assert np.isclose(top, formula, rtol=1e-8)
    if refine in (2, 4):
        noise = 1e-12 * rng.standard_normal(n)
        start = 0.05 * np.cos(2 * np.pi * np.arange(n) / n) + noise

        def reached(t, y):
            return np.max(np.abs(y)) - 0.5
        reached.terminal = True
        run = solve_ivp(lambda t, y: operator @ y, (0, 60 / top), start,
                        method="DOP853", max_step=0.1 / top, events=reached)
        assert len(run.t_events[0]) == 1
        blow_time = run.t_events[0][0]
        overlap = abs(noise @ (-1.0)**np.arange(n)) / np.sqrt(n)
        assert blow_time > 0.99 * np.log(0.45 / np.linalg.norm(noise)) / top
        assert blow_time < 1.01 * np.log(0.5 * np.sqrt(n) / overlap) / top
    grid_results.append((h, top, blow_time))
k4_ratio = grid_results[3][1] / grid_results[2][1]
assert 15.5 < k4_ratio < 18


def evolve(start, thermal, duration):
    def velocity(t, c):
        return mobility(thermal) / d**2 * second_difference(
            chemical_potential(c, thermal))
    with np.errstate(invalid="ignore", divide="ignore"):
        run = solve_ivp(velocity, (0, duration), start, method="BDF",
                        rtol=1e-8, atol=1e-10)
    assert run.success
    return run


# Nonlinear lattice equation: decay of the 3 nm modulation above ordering.
wave = np.cos(2 * np.pi * np.arange(n_layers) / n_layers)
run = evolve(0.5 + 0.01 * wave, kT, 100.0)
decay = np.log((run.y[:, -1] - 0.5) @ wave / (0.01 * wave @ wave)) / 100.0
k_long = 2 * np.pi / period
assert np.isclose(decay, lattice_rate(k_long), rtol=1e-3)

# Below ordering: a rough random start stays inside (0,1), F never rises.
run = evolve(rng.uniform(0.01, 0.99, n_layers), kT_low, 3000.0)
history = np.array([free_energy(c, kT_low, bonds) for c in run.y.T])
assert np.all(np.diff(history) < 1e-7)
c_min, c_max = run.y.min(), run.y.max()
assert 0 < c_min and c_max < 1
assert np.isclose(run.y[:, -1].sum(), run.y[:, 0].sum(), atol=1e-7)

# Below ordering: a tiny alternating seed saturates at the equilibrium order.
alternating = (-1.0)**np.arange(n_layers)
noise = 1e-6 * rng.standard_normal(n_layers)
run = evolve(0.5 + 1e-3 * alternating + noise - noise.mean(), kT_low, 3000.0)
order = abs(run.y[:, -1] - 0.5).mean()
equilibrium = brentq(lambda q: kT_low * np.log((0.5 + q) / (0.5 - q))
                     - 16 * abs(v) * q, 0.05, 0.4999999)
assert np.allclose(run.y[:, -1], 0.5 + equilibrium * alternating, atol=1e-4)

# Ordering alloy with positive gradient coefficient: strong second neighbours.
v2 = 1.2 * abs(v)
mixed = bonds + [(r, v2) for r in second_shell]
kappa_mixed = 0.5 * sum(e * (r[2] * d)**2 for r, e in mixed)
assert np.isclose(kappa_mixed, 4 * d**2 * (v + v2)) and kappa_mixed > 0
n_long = 400
k_small = 2 * np.pi / (n_long * d)
small_slope = (measured_stiffness(4, kT, mixed, n_long)
               - measured_stiffness(1, kT, mixed, n_long)) / (15 * k_small**2)
assert np.isclose(small_slope, 2 * kappa_mixed, rtol=0.02)
angles = np.linspace(0, np.pi, 25)
qx, qy, qz = np.meshgrid(angles, angles, angles, indexing="ij")
for bond_list in (bonds, mixed):
    part = -2 * sum(e * np.cos(r[0] * qx + r[1] * qy + r[2] * qz)
                    for r, e in bond_list)
    assert np.isclose(part.min(), part[0, 0, -1]) and part[0, 0, -1] < 0
    assert part[0, 0, 0] > 0
Tc_mixed = -part[0, 0, -1] / 4 / kB
uniform_mixed = part[0, 0, 0]


def monte_carlo(thermal, sweeps, waves=(0, 2, 4, 8), size=8, copies=16):
    """Stiffness kT/S(k) of the pair model, all correlations included."""
    shape = (copies, size, size, size)
    corner, centre = rng.integers(0, 2, shape), rng.integers(0, 2, shape)
    chance = 1 / (1 + np.exp(v * (8 - 2 * np.arange(9)) / thermal))
    q = 2 * np.pi * np.array(waves) / size
    z = np.arange(size)[:, None]
    phase_corner, phase_centre = np.exp(-1j * q * z), np.exp(-1j * q * (z + 0.5))
    power = np.zeros((copies, len(waves)))
    warm = 300
    for sweep in range(sweeps + warm):
        count = centre
        for axis in (1, 2, 3):
            count = count + np.roll(count, 1, axis)
        corner = (rng.random(shape) < chance[count]).astype(np.int64)
        count = corner
        for axis in (1, 2, 3):
            count = count + np.roll(count, -1, axis)
        centre = (rng.random(shape) < chance[count]).astype(np.int64)
        if sweep >= warm:
            amp = (corner.sum((1, 2)) - size**2 / 2) @ phase_corner \
                + (centre.sum((1, 2)) - size**2 / 2) @ phase_centre
            power += np.abs(amp)**2 / (2 * size**3)
    power /= sweeps
    mean = power.mean(0)
    relative = power.std(0, ddof=1) / np.sqrt(copies) / mean
    return thermal / mean, thermal / mean * relative


# At ten times kT mean field must be recovered within sampling error.
wave_k = np.pi * np.array([0, 2, 4, 8]) / 8 / d
hot, _ = monte_carlo(10 * kT, 3000)
assert np.allclose(hot, curvature(10 * kT) + 2 * kappa * B2(wave_k), rtol=0.04)
sampled, error = monte_carlo(kT, 6000)
assert np.all(np.diff(sampled) < 0)
assert sampled[0] - sampled[1] > 3 * np.hypot(error[0], error[1])

misfit, modulus = 0.02, 200e9
strain = 2 * misfit**2 * modulus * (a * 1e-9)**3 / 2 / const.e
k_zone = np.pi / d
boundary = f2 + 2 * kappa * B2(k_zone)

print(f"lattice parameter a = {a:.2f} nm, plane spacing d = {d:.3f} nm")
print(f"pair energy v = {v:.3f} eV, composition c = 0.5")
print(f"anneal T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"tracer diffusivity D* = {D_cm2:.1e} cm2/s = {D_tracer:.1e} nm2/s")
print(f"mobility M = {M:.4e} nm2/(eV s)")
print(f"gradient coefficient kappa = {kappa:.3e} eV nm2 per atom")
print(f"mean-field ordering temperature = {Tc:.1f} K")
print(f"uniform curvature f'' = {f2:.4f} eV")
print(f"zone-boundary stiffness, lattice = {boundary:.4f} eV")
print(f"zone-boundary stiffness, continuum = {f2 + 2*kappa*k_zone**2:.4f} eV")
print(f"interdiffusivity M f'' = {M*f2:.4e} nm2/s")
print(f"rate at {period:.1f} nm, lattice = {lattice_rate(k_long):.5e} 1/s")
print(f"rate at {period:.1f} nm, continuum = {continuum_rate(k_long):.5e} 1/s")
print(f"rate at {period:.1f} nm, nonlinear lattice run = {decay:.5e} 1/s")
print(f"rate at {2*d:.2f} nm, lattice = {lattice_rate(k_zone):.4f} 1/s")
for wavelength in (2 * d, d, d / 2):
    rate = continuum_rate(2 * np.pi / wavelength)
    print(f"continuum at {wavelength:.3f} nm: rate {rate:.4g} 1/s, "
          f"log10 growth in 1 s {rate/np.log(10):.4g}")
print(f"continuum growth begins at k = {k_edge:.3f} 1/nm, "
      f"wavelength below {2*np.pi/k_edge:.4f} nm")
print(f"continuum growth reaches 2d up to T = {kT_star/kB:.0f} K "
      f"= {kT_star/kTc:.3f} Tc")
for h, top, blow_time in grid_results:
    shown = max(top, 0.0) if h < d * 0.99 else 0.0
    tail = "" if blow_time is None else f", noise 1e-12 to 0.5 in {blow_time:.3f} s"
    print(f"grid h = {h:.5f} nm: largest rate {shown:.4g} 1/s{tail}")
print(f"rate ratio for last halving of h = {k4_ratio:.2f}")
print(f"sixth-order continuum, minimum stiffness = {sixth_min:.4f} eV")
print(f"low T = {T_low:.0f} K, same D*: largest lattice rate = {max_low:.4f} 1/s")
print(f"low T random run: c stays between {c_min:.5f} and {c_max:.5f}")
print(f"low T ordered layers: c = {0.5-order:.4f} and {0.5+order:.4f}")
print(f"equilibrium order amplitude from its equation = {equilibrium:.4f}")
print(f"counterexample v2 = {v2:.4f} eV: kappa = {kappa_mixed:.3e} eV nm2")
print(f"counterexample mean-field ordering temperature = {Tc_mixed:.0f} K")
print(f"counterexample uniform curvature at T=0 limit = {uniform_mixed:.4f} eV")
for k, value, err in zip(wave_k, sampled, error):
    print(f"k d/pi = {k*d/np.pi:.2f}: stiffness mean field "
          f"{f2+2*kappa*B2(k):.4f}, Monte Carlo {value:.4f} +- {err:.4f} eV")
print(f"strain inputs: misfit {misfit:.2f}, modulus {modulus/1e9:.0f} GPa")
print(f"strain adds {strain:.4f} eV = {100*strain/f2:.1f} % of f''")
print(f"strain relative to zone-boundary stiffness = {100*strain/boundary:.0f} %")
print(f"second neighbours at 0.2|v| change kappa by {100*0.2:.0f} % in size")
print("success")
```

Printed output:

```
lattice parameter a = 0.30 nm, plane spacing d = 0.150 nm
pair energy v = -0.015 eV, composition c = 0.5
anneal T = 900 K, kT = 0.07756 eV
tracer diffusivity D* = 1.0e-17 cm2/s = 1.0e-03 nm2/s
mobility M = 3.2235e-03 nm2/(eV s)
gradient coefficient kappa = -1.350e-03 eV nm2 per atom
mean-field ordering temperature = 696.3 K
uniform curvature f'' = 0.5502 eV
zone-boundary stiffness, lattice = 0.0702 eV
zone-boundary stiffness, continuum = -0.6341 eV
interdiffusivity M f'' = 1.7736e-03 nm2/s
rate at 3.0 nm, lattice = -7.55152e-03 1/s
rate at 3.0 nm, continuum = -7.61257e-03 1/s
rate at 3.0 nm, nonlinear lattice run = -7.55176e-03 1/s
rate at 0.30 nm, lattice = -0.0402 1/s
continuum at 0.300 nm: rate 0.8966 1/s, log10 growth in 1 s 0.3894
continuum at 0.150 nm: rate 23.68 1/s, log10 growth in 1 s 10.29
continuum at 0.075 nm: rate 416.3 1/s, log10 growth in 1 s 180.8
continuum growth begins at k = 14.275 1/nm, wavelength below 0.4401 nm
continuum growth reaches 2d up to T = 2740 K = 3.935 Tc
grid h = 0.15000 nm: largest rate 0 1/s
grid h = 0.07500 nm: largest rate 3.14 1/s, noise 1e-12 to 0.5 in 8.949 s
grid h = 0.03750 nm: largest rate 65.37 1/s, noise 1e-12 to 0.5 in 0.427 s
grid h = 0.01875 nm: largest rate 1107 1/s
rate ratio for last halving of h = 16.93
sixth-order continuum, minimum stiffness = 0.1902 eV
low T = 550 K, same D*: largest lattice rate = 0.0473 1/s
low T random run: c stays between 0.05969 and 0.96213
low T ordered layers: c = 0.1377 and 0.8623
equilibrium order amplitude from its equation = 0.3623
counterexample v2 = 0.0180 eV: kappa = 2.700e-04 eV nm2
counterexample mean-field ordering temperature = 1323 K
counterexample uniform curvature at T=0 limit = 0.0240 eV
k d/pi = 0.00: stiffness mean field 0.5502, Monte Carlo 0.5784 +- 0.0027 eV
k d/pi = 0.25: stiffness mean field 0.4799, Monte Carlo 0.5068 +- 0.0015 eV
k d/pi = 0.50: stiffness mean field 0.3102, Monte Carlo 0.3361 +- 0.0011 eV
k d/pi = 1.00: stiffness mean field 0.0702, Monte Carlo 0.0943 +- 0.0006 eV
strain inputs: misfit 0.02, modulus 200 GPa
strain adds 0.0135 eV = 2.5 % of f''
strain relative to zone-boundary stiffness = 19 %
second neighbours at 0.2|v| change kappa by 20 % in size
success
```
